## Appendix: Shape and volume of a superconducting niobium grain from its free energy in a field

### Free energy of the ellipsoid

A linear, isotropic ellipsoid of fixed volume $V$ lies in vacuum in a uniform applied field along a principal axis with depolarisation factor $n$. SI units are used. $F$ is the thermodynamic potential at given temperature and applied field, with the sources held at fixed charge (electric case) or fixed current (magnetic case). Its value for the applied field without the body has been subtracted. With $p$ and $m$ the total moments along the field,

$$dF=-S\,dT-p\,dE_0,\qquad dF=-S\,dT-\mu_0 m\,dH_0 .$$

In the magnetic case the inner field is uniform, $H=H_0-nM$. With $M=\chi H$ and $1+n\chi>0$,

$$m=VM=\frac{V\chi H_0}{1+n\chi}.$$

Integration at constant $T$, with $\chi$ independent of field and $F_0=F(T,0)$, gives

$$F-F_0=-\frac{\mu_0V}{2}\,\frac{\chi H_0^2}{1+n\chi}.$$

In the electric case $E=E_0-nP/\varepsilon_0$ and $P=\varepsilon_0(\varepsilon-1)E$, where $\varepsilon$ is the relative permittivity. The same steps give

$$F-F_0=-\frac{\varepsilon_0V}{2}\,\frac{(\varepsilon-1)E_0^2}{1+n(\varepsilon-1)}.$$

In the Meissner state $B=\mu_0(H+M)$ is taken to vanish throughout the interior, so $\chi=-1$. With $B_0=\mu_0H_0$ and $u=B_0^2/(2\mu_0)$,

$$F-F_0=\frac{V}{1-n}\,u .$$

For a sphere of radius $a$, $n=1/3$ and $m=-2\pi a^3H_0$. The radial dipole field at the surface then cancels the radial applied field, as $B=0$ inside requires.

### Problem

A nominally spherical niobium grain is modelled as a spheroid in the Meissner state. It is moved slowly and isothermally from a field-free region into the field $B_0$, without rotation. The field varies little across the grain. The magnetic part of the work done on the grain is then $W=F-F_0$.

The following readings were made for this exercise and rounded as data are. The symmetry axis is parallel to the field in one series and perpendicular to it in the other.

| $B_0$ (mT) | $W_\parallel$ (pJ) | $W_\perp$ (pJ) |
|---|---|---|
| 10 | 33.6 | 34.5 |
| 20 | 132.1 | 140.6 |
| 30 | 298.9 | 314.9 |

Each work reading has an independent standard error $s=$ 0.8 pJ. All fields share one calibration factor with a relative standard error of 0.5 %, independent of the work errors. Find the volume $V$, the depolarisation factor $n$ along the symmetry axis, and the ratio $q$ of the semi-axis along that axis to the equatorial one.

### Inversion

The three depolarisation factors sum to 1, so the perpendicular factor is $(1-n)/2$. Both series are lines through the origin, $W=Ku$, with slopes

$$K_\parallel=\frac{V}{1-n},\qquad K_\perp=\frac{2V}{1+n}.$$

Solving for the parameters gives

$$n=\frac{2K_\parallel-K_\perp}{2K_\parallel+K_\perp},\qquad V=\frac{2K_\parallel K_\perp}{2K_\parallel+K_\perp}.$$

For a spheroid,

$$n(q)=\int_0^1\frac{t^2\,dt}{t^2+q^2(1-t^2)} .$$

The integrand falls as $q$ rises, so $n$ fixes $q$ uniquely, and $n<1/3$ means $q>1$. In that case

$$n=\frac{1}{q^2-1}\left[\frac{q\,\operatorname{arcosh}q}{\sqrt{q^2-1}}-1\right].$$

Least squares with equal weights gives $K=\sum u_iW_i/\sum u_i^2$ for each series:

- $K_\parallel=$ 8.340 × 10⁵ µm³
- $K_\perp=$ 8.799 × 10⁵ µm³

The sum of squared residuals divided by $s^2$ is 1.9, below the four degrees of freedom left by six readings and two slopes.

### Propagation of errors

The work errors give each slope the standard error $\sigma_K=s/\sqrt{\sum u_i^2}$. Differentiating the inversion formulas gives

$$\delta n=\frac{1-n^2}{2}\left(\frac{\delta K_\parallel}{K_\parallel}-\frac{\delta K_\perp}{K_\perp}\right),$$

$$\frac{\delta V}{V}=\frac{1-n}{2}\frac{\delta K_\parallel}{K_\parallel}+\frac{1+n}{2}\frac{\delta K_\perp}{K_\perp}.$$

A common relative error $\eta$ in $B_0$ changes both slopes by $-2\eta$ to first order. It cancels in $n$ and changes $V$ by the relative amount $-2\eta$. With $\epsilon_\parallel$, $\epsilon_\perp$ the relative standard errors of the slopes from the work readings, and $\sigma_\eta$ that of the calibration,

$$\sigma_n=\frac{1-n^2}{2}\sqrt{\epsilon_\parallel^2+\epsilon_\perp^2},$$

$$\frac{\sigma_V}{V}=\sqrt{\left(\frac{1-n}{2}\epsilon_\parallel\right)^2+\left(\frac{1+n}{2}\epsilon_\perp\right)^2+4\sigma_\eta^2}.$$

For the axis ratio, $\sigma_q=\sigma_n/|dn/dq|$ to first order, where differentiation of the closed form gives

$$\frac{dn}{dq}=\frac{1-n(1+2q^2)}{q(q^2-1)} .$$

### Result

| Parameter | Value | Standard error |
|---|---|---|
| $n$ | 0.3093 | 0.0015 |
| $q$ | 1.096 | 0.0064 |
| $V$ (µm³) | 5.76 × 10⁵ | 5800 |

The inferred $n$ lies more than three standard errors below $1/3$, so within the model the grain is elongated along its symmetry axis. Calibration contributes more to the variance of $V$ than the work readings do, while to first order it leaves $n$ and $q$ unchanged.

The two orientations differ in free energy by

$$F_\parallel-F_\perp=Vu\,\frac{3n-1}{1-n^2},$$

which is negative for $n<1/3$. At 30 mT the fitted free energy is lower by 16.4 pJ with the long axis along the field than with it across the field.